# Amplitude distribution of random telegraph noise after a single-pole filter: test program

```python
"""
Result under test: a two-level telegraph signal s(t) in {0,1}, passed through
the single-pole filter dy/dt = gamma*(s - y), has the stationary density
    p(y) = y**(alpha-1) * (1-y)**(beta-1) / B(alpha, beta),  0 < y < 1,
    alpha = rate_up/gamma,  beta = rate_down/gamma.
rate_up   : rate of 0 -> 1 (electron capture, 1/tau_capture), in 1/s
rate_down : rate of 1 -> 0 (electron emission, 1/tau_emission), in 1/s
gamma     : filter rate 2*pi*f_c, in 1/s
The physical signal is step*y, a gate-referred voltage of a small transistor.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import beta as beta_function
from scipy.stats import beta as beta_law


def simulate(rate_up, rate_down, gamma, levels, rng,
             paths=2000, cycles=400, burn=60):
    """Exact filter motion between random switches; time-weighted statistics.

    Index 0 or 1 of each returned array is the trap state."""
    y = np.full(paths, 0.5)
    duration = np.zeros((2, paths))
    integral_y = np.zeros((2, paths))
    integral_y2 = np.zeros((2, paths))
    time_below = np.zeros((2, len(levels)))
    for cycle in range(burn + cycles):
        for s, leaving_rate in ((1, rate_down), (0, rate_up)):
            tau = rng.exponential(1 / leaving_rate, paths)
            gap = y - s
            decay = np.exp(-gamma * tau)
            if cycle >= burn:
                if s == 1:    # rising: below the level until it is crossed
                    crossing = (np.log(1 - y)[:, None]
                                - np.log(1 - levels)) / gamma
                    below = np.clip(crossing, 0, tau[:, None])
                else:         # falling: below the level after the crossing
                    crossing = (np.log(y)[:, None] - np.log(levels)) / gamma
                    below = tau[:, None] - np.clip(crossing, 0, tau[:, None])
                time_below[s] += below.sum(axis=0)
                duration[s] += tau
                part = gap * (1 - decay) / gamma
                integral_y[s] += s * tau + part
                integral_y2[s] += (s * tau + 2 * s * part
                                   + gap**2 * (1 - decay**2) / (2 * gamma))
            y = s + gap * decay
    return duration, integral_y, integral_y2, time_below


def chain_moments(generator, output, gamma, order):
    """Stationary moments E[y**n] for any Markov chain driving the filter."""
    size = len(output)
    system = np.vstack([generator.T, np.ones(size)])
    target = np.append(np.zeros(size), 1.0)
    vector = np.linalg.lstsq(system, target, rcond=None)[0]
    moments = [vector.sum()]
    for n in range(1, order + 1):
        vector = np.linalg.solve(n * gamma * np.eye(size) - generator.T,
                                 n * gamma * output * vector)
        moments.append(vector.sum())
    return np.array(moments)


def second_pole_deviation(rate_up, rate_down, gamma, gamma2, rng):
    """Largest |z-y| seen when y passes a further pole: dz/dt=gamma2*(y-z)."""
    y, z, largest = 0.5, 0.5, 0.0
    for _ in range(2000):
        for s, leaving_rate in ((1, rate_down), (0, rate_up)):
            tau = rng.exponential(1 / leaving_rate)
            t = np.append(np.minimum(np.linspace(0, 8, 41) / gamma2, tau), tau)
            driven = (y - s) * gamma2 / (gamma2 - gamma)
            y_t = s + (y - s) * np.exp(-gamma * t)
            z_t = (s + driven * np.exp(-gamma * t)
                   + (z - s - driven) * np.exp(-gamma2 * t))
            largest = max(largest, np.max(np.abs(y_t - z_t)))
            y, z = y_t[-1], z_t[-1]
    return largest


# Symbolic test: the joint densities y*p and (1-y)*p balance in both states.
ys, up, down, g = sp.symbols("y up down gamma", positive=True)
p = sp.Function("p")(ys)
log_slope = sp.diff((up / g - 1) * sp.log(ys)
                    + (down / g - 1) * sp.log(1 - ys), ys)
p_filled, p_empty = ys * p, (1 - ys) * p
exchange = up * p_empty - down * p_filled
for residual in (-sp.diff(g * (1 - ys) * p_filled, ys) + exchange,
                 sp.diff(g * ys * p_empty, ys) - exchange):
    residual = residual.subs(sp.diff(p, ys), p * log_slope)
    assert sp.simplify(residual / p) == 0

# Rough typical inputs for a small n-channel transistor with a SiO2 gate.
width_nm, length_nm, oxide_nm, permittivity = 100.0, 40.0, 2.0, 3.9
tau_capture, tau_emission = 4.0e-3, 1.5e-3          # s
temperature, hot_temperature = 300.0, 358.0         # K
activation_eV = 0.6
boltzmann_eV = const.k / const.e
rate_up, rate_down = 1 / tau_capture, 1 / tau_emission
rate_sum = rate_up + rate_down
filled = rate_up / rate_sum
area = width_nm * length_nm * 1e-18                 # m^2
capacitance = permittivity * const.epsilon_0 * area / (oxide_nm * 1e-9)
step_mV = 1e3 * const.e / capacitance

print(f"gate width, length, oxide: {width_nm:.0f}, {length_nm:.0f}, "
      f"{oxide_nm:.1f} nm")
print(f"oxide relative permittivity: {permittivity:.1f}")
print(f"gate capacitance: {capacitance*1e18:.2f} aF")
print(f"unfiltered step e/C: {step_mV:.3f} mV")
print(f"capture, emission times: {tau_capture*1e3:.2f}, "
      f"{tau_emission*1e3:.2f} ms")
print(f"capture, emission rates: {rate_up:.1f}, {rate_down:.1f} 1/s")
print(f"filled fraction: {filled:.4f}; mean signal: {filled*step_mV:.3f} mV")

rng = np.random.default_rng(12345)
levels = np.linspace(0.1, 0.9, 9)
two_state = np.array([[-rate_up, rate_up], [rate_down, -rate_down]])
amplifier_Hz = 1.0e4
gamma2 = 2 * np.pi * amplifier_Hz
print(f"second amplifier pole: {amplifier_Hz/1e3:.0f} kHz")

for cutoff_Hz in (1000.0, 100.0, 10.0):
    gamma = 2 * np.pi * cutoff_Hz
    alpha, beta = rate_up / gamma, rate_down / gamma
    total = alpha + beta
    law = beta_law(alpha, beta)
    variance = alpha * beta / (total**2 * (total + 1))

    # Moments from the switching matrix against quadrature of the density.
    matrix_moments = chain_moments(two_state, np.array([0.0, 1.0]), gamma, 6)
    for n in range(7):
        integral = quad(lambda y: y**n, 0, 1, weight="alg",
                        wvar=(alpha - 1, beta - 1))[0]
        assert abs(integral / beta_function(alpha, beta)
                   - matrix_moments[n]) < 1e-7
    assert abs(matrix_moments[2] - matrix_moments[1]**2 - variance) < 1e-10

    # Trajectories; 0.006 is over four standard errors of the sampling.
    duration, int_y, int_y2, below = simulate(rate_up, rate_down, gamma,
                                              levels, rng)
    state_time = duration.sum(axis=1)
    all_time = state_time.sum()
    error_total = np.max(np.abs(below.sum(axis=0) / all_time
                                - law.cdf(levels)))
    error_filled = np.max(np.abs(below[1] / state_time[1]
                                 - beta_law.cdf(levels, alpha + 1, beta)))
    error_empty = np.max(np.abs(below[0] / state_time[0]
                                - beta_law.cdf(levels, alpha, beta + 1)))
    assert max(error_total, error_filled, error_empty) < 0.006
    state_mean = int_y.sum(axis=1) / state_time
    assert abs(state_mean[1] - state_mean[0] - 1 / (1 + total)) < 0.006

    # Time constants recovered from the mean and variance of the record.
    mean_seen = int_y.sum() / all_time
    variance_seen = int_y2.sum() / all_time - mean_seen**2
    total_seen = mean_seen * (1 - mean_seen) / variance_seen - 1
    capture_seen = 1 / (gamma * mean_seen * total_seen)
    emission_seen = 1 / (gamma * (1 - mean_seen) * total_seen)
    assert abs(capture_seen / tau_capture - 1) < 0.03
    assert abs(emission_seen / tau_emission - 1) < 0.03

    # Scatter of the mean among finite records (2000 records: 1.6% error).
    path_means = int_y.sum(axis=0) / duration.sum(axis=0)
    path_time = duration.sum(axis=0).mean()
    scatter = np.sqrt(2 * filled * (1 - filled) / (rate_sum * path_time))
    assert abs(path_means.std() / scatter - 1) < 0.08

    deviation = second_pole_deviation(rate_up, rate_down, gamma, gamma2, rng)
    bound = gamma / gamma2
    assert 0.5 * bound < deviation <= bound

    low, high = law.cdf(0.1), law.sf(0.9)
    print(f"FILTER {cutoff_Hz:.0f} Hz: gamma = {gamma:.1f} 1/s")
    print(f"  alpha, beta: {alpha:.4f}, {beta:.4f}")
    print(f"  exponents alpha-1, beta-1: {alpha-1:.4f}, {beta-1:.4f}")
    print(f"  standard deviation: {np.sqrt(variance)*step_mV:.3f} mV")
    print(f"  time share y<0.1, middle, y>0.9: {low:.4f}, "
          f"{1-low-high:.4f}, {high:.4f}")
    print(f"  apparent step (conditional means): {step_mV/(1+total):.3f} mV")
    if alpha > 1 and beta > 1:
        mode = (alpha - 1) / (total - 2)
        assert law.pdf(mode) > max(law.pdf(mode - 0.01), law.pdf(mode + 0.01))
        print(f"  most probable y: {mode:.4f}; signal {mode*step_mV:.3f} mV")
    print(f"  largest CDF error all, filled, empty: {error_total:.4f}, "
          f"{error_filled:.4f}, {error_empty:.4f}")
    print(f"  recovered capture, emission: {capture_seen*1e3:.3f}, "
          f"{emission_seen*1e3:.3f} ms")
    print(f"  second pole: bound {bound:.4f}, seen {deviation:.4f} of step")

# Sizes of neglected effects, all for the 100 Hz filter.
cutoff_Hz = 100.0
gamma = 2 * np.pi * cutoff_Hz
alpha, beta = rate_up / gamma, rate_down / gamma
print("NEGLECTED EFFECTS, 100 Hz filter")

speedup = np.exp(activation_eV / boltzmann_eV
                 * (1 / temperature - 1 / hot_temperature))
per_kelvin = activation_eV / (boltzmann_eV * temperature**2)
print(f"  assumed activation energy of both rates: {activation_eV:.2f} eV")
print(f"  rate change at {temperature:.0f} K: {100*per_kelvin:.2f} % per K")
print(f"  rates at {hot_temperature:.0f} K: times {speedup:.1f}; "
      f"alpha, beta {alpha*speedup:.2f}, {beta*speedup:.2f}")

# Two-stage dwells have the same mean times but are not exponential.
u, d = 2 * rate_up, 2 * rate_down
staged = np.array([[-u, u, 0, 0], [0, -u, u, 0],
                   [0, 0, -d, d], [d, 0, 0, -d]])
staged_moments = chain_moments(staged, np.array([0.0, 0.0, 1.0, 1.0]),
                               gamma, 2)
assert abs(staged_moments[1] - filled) < 1e-10
staged_variance = staged_moments[2] - staged_moments[1]**2
variance_ratio = staged_variance / beta_law(alpha, beta).var()
assert abs(variance_ratio - 1) > 0.1
print(f"  two-stage dwells: variance / beta variance = {variance_ratio:.4f}")

# Other oxide traps: uniform in energy and depth, ensemble average.
# Assumes the full step at every depth and exchange with the channel only;
# a step that falls with depth, or exchange with the gate, changes the result.
trap_density, tunnel_length_nm, record_s = 1.0e17, 0.1, 100.0
thermal_eV = boltzmann_eV * temperature
occupancy_integral = quad(lambda x: 1 / (4 * np.cosh(x / 2)**2), -60, 60)[0]
spectrum_integral = quad(lambda t: 4 / (1 + (2 * np.pi * t)**2), 0, np.inf)[0]
assert abs(occupancy_integral - 1) < 1e-8
assert abs(spectrum_integral - 1) < 1e-8
traps_per_efold = (trap_density * 1e6 * thermal_eV
                   * tunnel_length_nm * 1e-9 * area)
efolds = np.log(cutoff_Hz * record_s)
other_traps_mV = step_mV * np.sqrt(traps_per_efold * efolds)
print(f"  trap density: {trap_density:.1e} 1/(cm3 eV); "
      f"tunnel length {tunnel_length_nm:.1f} nm")
print(f"  other traps, ensemble rms: {other_traps_mV:.3f} mV")
print(f"  mean number of other traps in 4kT window: "
      f"{4*traps_per_efold*efolds:.4f}")

transconductance = 5.0e-5                           # A/V
bandwidth_factor = quad(lambda f: 1 / (1 + (2 * np.pi * f)**2), 0, np.inf)[0]
assert abs(bandwidth_factor - 0.25) < 1e-8
thermal_uV = 1e6 * np.sqrt(4 * const.k * temperature / transconductance
                           * gamma * bandwidth_factor)
print(f"  channel thermal noise at {transconductance*1e6:.0f} uS: "
      f"{thermal_uV:.3f} uV rms")
record_error = np.sqrt(2 * filled * (1 - filled) / (rate_sum * record_s))
print(f"  error of mean in {record_s:.0f} s record: "
      f"{record_error*step_mV*1e3:.2f} uV")
crowding = 3.0
print(f"  step if current crowding multiplies it by {crowding:.0f}: "
      f"{crowding*step_mV:.2f} mV")
print("PASS")
```

Printed output:

```
gate width, length, oxide: 100, 40, 2.0 nm
oxide relative permittivity: 3.9
gate capacitance: 69.06 aF
unfiltered step e/C: 2.320 mV
capture, emission times: 4.00, 1.50 ms
capture, emission rates: 250.0, 666.7 1/s
filled fraction: 0.2727; mean signal: 0.633 mV
second amplifier pole: 10 kHz
FILTER 1000 Hz: gamma = 6283.2 1/s
  alpha, beta: 0.0398, 0.1061
  exponents alpha-1, beta-1: -0.9602, -0.8939
  standard deviation: 0.965 mV
  time share y<0.1, middle, y>0.9: 0.6702, 0.1128, 0.2170
  apparent step (conditional means): 2.025 mV
  largest CDF error all, filled, empty: 0.0002, 0.0000, 0.0000
  recovered capture, emission: 3.998, 1.500 ms
  second pole: bound 0.1000, seen 0.0774 of step
FILTER 100 Hz: gamma = 628.3 1/s
  alpha, beta: 0.3979, 1.0610
  exponents alpha-1, beta-1: -0.6021, 0.0610
  standard deviation: 0.659 mV
  time share y<0.1, middle, y>0.9: 0.4116, 0.5537, 0.0347
  apparent step (conditional means): 0.943 mV
  largest CDF error all, filled, empty: 0.0001, 0.0005, 0.0002
  recovered capture, emission: 3.999, 1.499 ms
  second pole: bound 0.0100, seen 0.0095 of step
FILTER 10 Hz: gamma = 62.8 1/s
  alpha, beta: 3.9789, 10.6103
  exponents alpha-1, beta-1: 2.9789, 9.6103
  standard deviation: 0.262 mV
  time share y<0.1, middle, y>0.9: 0.0411, 0.9589, 0.0000
  apparent step (conditional means): 0.149 mV
  most probable y: 0.2366; signal 0.549 mV
  largest CDF error all, filled, empty: 0.0025, 0.0028, 0.0022
  recovered capture, emission: 4.006, 1.508 ms
  second pole: bound 0.0010, seen 0.0010 of step
NEGLECTED EFFECTS, 100 Hz filter
  assumed activation energy of both rates: 0.60 eV
  rate change at 300 K: 7.74 % per K
  rates at 358 K: times 43.0; alpha, beta 17.09, 45.58
  two-stage dwells: variance / beta variance = 0.7531
  trap density: 1.0e+17 1/(cm3 eV); tunnel length 0.1 nm
  other traps, ensemble rms: 0.226 mV
  mean number of other traps in 4kT window: 0.0381
  channel thermal noise at 50 uS: 0.228 uV rms
  error of mean in 100 s record: 4.83 uV
  step if current crowding multiplies it by 3: 6.96 mV
PASS
```
